**Self-consistent Ni/Si ratio from backscattering edge heights**

The program solves $r=R\,F_{\rm Ni}(r)/F_{\rm Si}(r)$, where $r$ is the Ni/Si atomic ratio, $F_i$ is the stopping factor of element $i$, and $R$ is the edge-height ratio divided by the Rutherford cross-section ratio. It asserts that the kinematic factors and cross sections agree with a centre-of-mass calculation. It also asserts that the edge-height formula agrees with a depth-by-depth simulation at normal and tilted incidence; the worst deviation is 0.0008%. Simulated silicides with ratios 0.5, 1 and 2 are recovered with biases of at most 0.20%, against an asserted limit of 3%. Further assertions cover the single positive root, convergence from distant starts, the bound on the logarithmic slope, and the consistency of the supplied nickel background. For the supplied levels the output gives $r=1.021$ with a counting error of 2.01%, and random Poisson spectra give 2.02%. The printed shifts show that $r$ is insensitive to errors in elemental stopping that are the same at all energies, but moves by −1.37% if the stopping at the silicon exit energy alone rises by 2%.

## Numerical verification

```python
# Result under test: the Ni/Si atomic ratio r of a thick silicide follows from
# backscattering surface-edge heights as the one positive solution of
#   r = R * F_Ni(r) / F_Si(r),   R = (H_Ni/H_Si) * (sigma_Si/sigma_Ni),
# H: edge height (counts/channel), sigma: Rutherford cross section,
# F_i = K_i*eps(E0)/cos_in + eps(K_i*E0)/cos_out: stopping factor,
# K_i: kinematic factor, eps: Bragg-additive stopping cross section per atom.
# Units: energy keV, eps 1e-15 eV cm2, areal density 1e18 atoms/cm2.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

E0, THETA, WIDTH = 2000.0, np.radians(170.0), 5.0
M_HE = 4.0026
MASS = {"Ni": 58.693, "Si": 28.085}
CHARGE = {"Ni": 28, "Si": 14}
NODES = np.array([800.0, 1400.0, 2000.0])
NODE_EPS = {"Ni": [92.0, 86.0, 75.0], "Si": [70.0, 58.0, 49.0]}
POLY = {a: np.polyfit((NODES - 1400) / 600, NODE_EPS[a], 2) for a in MASS}
LEVEL_NI, LEVEL_ABOVE, LEVEL_BELOW = 20000.0, 22500.0, 27500.0
NORMAL = (1.0, np.cos(np.pi - THETA))
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e-3 * 100  # keV cm


def eps(atom, energy):
    return np.polyval(POLY[atom], (energy - 1400) / 600)


def kinematic(mass):
    root = np.sqrt(mass**2 - (M_HE * np.sin(THETA))**2)
    return ((root + M_HE * np.cos(THETA)) / (mass + M_HE))**2


def rutherford(atom, energy):
    m = MASS[atom]
    root = np.sqrt(m**2 - (M_HE * np.sin(THETA))**2)
    shape = 4 * (root + m * np.cos(THETA))**2 / (m * np.sin(THETA)**4 * root)
    return (2 * CHARGE[atom] * E2 / (4 * energy))**2 * shape


K = {a: kinematic(MASS[a]) for a in MASS}


def factors(geometry=NORMAL, ni_scale=1.0, si_scale=1.0, exit_si_scale=1.0):
    """Factors A, B (Ni edge) and C, D (Si edge) in pure Ni, pure Si."""
    result = []
    for hit in ("Ni", "Si"):
        exit_scale = exit_si_scale if hit == "Si" else 1.0
        for medium, scale in (("Ni", ni_scale), ("Si", si_scale)):
            inward = K[hit] * eps(medium, E0) / geometry[0]
            outward = exit_scale * eps(medium, K[hit] * E0) / geometry[1]
            result.append(scale * (inward + outward))
    return result


def step_map(r, big_r, abcd):
    a, b, c, d = abcd
    return big_r * (a * r + b) / (c * r + d)


def positive_root(big_r, abcd):
    a, b, c, d = abcd
    lin = d - big_r * a
    return (-lin + np.sqrt(lin**2 + 4 * c * big_r * b)) / (2 * c)


def iterate(start, big_r, abcd, count=60):
    values = [start]
    for _ in range(count):
        values.append(step_map(values[-1], big_r, abcd))
    return values


# Kinematics and cross section against a centre-of-mass calculation
for atom, mass in MASS.items():
    def lab_angle(cm_angle):
        return np.arctan2(np.sin(cm_angle), np.cos(cm_angle) + M_HE / mass)

    def cm_angle_of(lab):
        return brentq(lambda x: lab_angle(x) - lab, 1e-6, np.pi - 1e-9,
                      xtol=1e-14)
    cm = cm_angle_of(THETA)
    k_cm = (M_HE**2 + mass**2 + 2 * M_HE * mass * np.cos(cm)) \
        / (M_HE + mass)**2
    assert abs(k_cm / K[atom] - 1) < 1e-9
    h = 1e-4
    jacobian = (np.cos(cm_angle_of(THETA + h)) - np.cos(cm_angle_of(THETA - h))
                ) / (np.cos(THETA + h) - np.cos(THETA - h))
    e_cm = E0 * mass / (mass + M_HE)
    sigma_cm = (2 * CHARGE[atom] * E2 / (4 * e_cm))**2 / np.sin(cm / 2)**4
    assert abs(sigma_cm * jacobian / rutherford(atom, E0) - 1) < 1e-5


def simulate(hit, r, geometry=NORMAL):
    """Spectrum by following ions in and out, without stopping factors.
    Returns counts(low, high) per ion and steradian, and depth(energy)."""
    grid = np.linspace(750.0, E0, 2501)
    mixed = (r * eps("Ni", grid) + eps("Si", grid)) / (1 + r)
    path = CubicSpline(grid, 1 / mixed).antiderivative()
    energy_of = CubicSpline(path(grid), grid)
    t = np.linspace(0, 6.5, 6501)
    e_in = energy_of(path(E0) - t / geometry[0])
    left = path(K[hit] * e_in) - t / geometry[1]
    keep = left > path(800.0)
    t, e_in, e_out = t[keep], e_in[keep], energy_of(left[keep])
    fraction = (r if hit == "Ni" else 1.0) / (1 + r)
    rate = rutherford(hit, e_in) * fraction * 1e18 / geometry[0]
    total = CubicSpline(t, rate).antiderivative()
    depth = CubicSpline(e_out[::-1], t[::-1])
    top = K[hit] * E0

    def counts(low, high):
        return total(depth(np.minimum(low, top))) \
            - total(depth(np.minimum(high, top)))
    return counts, depth


def height_formula(hit, r, geometry=NORMAL):
    a, b, c, d = factors(geometry)
    fac = (a * r + b if hit == "Ni" else c * r + d) / (1 + r)
    fraction = (r if hit == "Ni" else 1.0) / (1 + r)
    return rutherford(hit, E0) * fraction * 1e18 / (fac * geometry[0])


# Edge-height formula against the simulated first sliver of the spectrum
tilted = (np.cos(np.radians(40)), np.cos(np.radians(45)))
worst_height = 0.0
for geometry in (NORMAL, tilted):
    for hit in MASS:
        top = K[hit] * E0
        sliver = simulate(hit, 1.0, geometry)[0](top - 0.05, top) / 0.05
        error = abs(sliver / height_formula(hit, 1.0, geometry) - 1)
        worst_height = max(worst_height, error)
assert worst_height < 1e-3

# Straight-line extrapolation of a plateau to its edge
N_FIT, SKIP = 30, 4
distance = SKIP + 0.5 + np.arange(N_FIT)
weights = np.linalg.pinv(np.column_stack([np.ones(N_FIT), distance]))[0]
variance_factor = np.sum(weights**2)
closed_variance = 1 / N_FIT + 12 * distance.mean()**2 \
    / (N_FIT * (N_FIT**2 - 1))
assert abs(variance_factor / closed_variance - 1) < 1e-9


def simulated_levels(r):
    ni, si = simulate("Ni", r)[0], simulate("Si", r)[0]
    below_ni = K["Ni"] * E0 - WIDTH * distance
    above_si = K["Si"] * E0 + WIDTH * distance
    below_si = K["Si"] * E0 - WIDTH * distance
    half = WIDTH / 2
    return (weights @ ni(below_ni - half, below_ni + half),
            weights @ ni(above_si - half, above_si + half),
            weights @ (ni(below_si - half, below_si + half)
                       + si(below_si - half, below_si + half)))


sigma_ratio = rutherford("Ni", E0) / rutherford("Si", E0)
abcd = factors()
A, B, C, D = abcd

# Blind analysis of simulated silicides of known composition
blind = {}
for true_r in (0.5, 1.0, 2.0):
    lev = simulated_levels(true_r)
    found = iterate(1.0, lev[0] / (lev[2] - lev[1]) / sigma_ratio, abcd)[-1]
    blind[true_r] = found
    assert abs(found / true_r - 1) < 0.03  # curvature of simulated plateaus

# The supplied example
H_SI = LEVEL_BELOW - LEVEL_ABOVE
R = LEVEL_NI / H_SI / sigma_ratio
history = iterate(R, R, abcd)
ratio = history[-1]
for start in (0.001, 1.0, 1000.0):
    assert abs(iterate(start, R, abcd)[-1] / positive_root(R, abcd) - 1) < 1e-12
all_roots = np.roots([C, D - R * A, -R * B])
assert np.sum(all_roots > 0) == 1

# Convergence bound: numerical logarithmic slope, real and extreme factors
def slope_bound(f):
    p, q = np.sqrt(f[0] * f[3]), np.sqrt(f[1] * f[2])
    return abs(p - q) / (p + q)


log_r = np.linspace(-12, 12, 24001)
for f in (abcd, [9.0, 1.0, 2.0, 7.0], [1.0, 8.0, 5.0, 0.5]):
    numeric = np.gradient(np.log(step_map(np.exp(log_r), 1.0, f)), log_r)
    assert abs(np.max(np.abs(numeric)) / slope_bound(f) - 1) < 1e-4
slope = ratio * (A * D - B * C) / ((A * ratio + B) * (C * ratio + D))
h = 1e-4
numeric_slope = np.log(step_map(ratio * np.exp(h), R, abcd)
                       / step_map(ratio * np.exp(-h), R, abcd)) / (2 * h)
assert abs(numeric_slope - slope) < 1e-7

# Counting error against random Poisson spectra
err_ni = np.sqrt(variance_factor * LEVEL_NI)
err_si = np.sqrt(variance_factor * (LEVEL_ABOVE + LEVEL_BELOW))
rel_error = np.hypot(err_ni / LEVEL_NI, err_si / H_SI) / (1 - slope)
rng = np.random.default_rng(7)
draw = [rng.poisson(level, (6000, N_FIT)) @ weights
        for level in (LEVEL_NI, LEVEL_ABOVE, LEVEL_BELOW)]
random_r = positive_root(draw[0] / (draw[2] - draw[1]) / sigma_ratio, abcd)
random_error = np.std(random_r) / ratio
assert abs(random_error / rel_error - 1) < 0.05  # sampling error about 1 %

# Physical consistency of the supplied nickel background
ni_counts, ni_depth = simulate("Ni", ratio)
edge_si = K["Si"] * E0
background = LEVEL_NI * ni_counts(edge_si, edge_si + 0.05) / 0.05 \
    / height_formula("Ni", ratio)
assert abs(background / LEVEL_ABOVE - 1) < 0.02

# Sizes of neglected effects
screen = {a: 1 - 0.049 * 2 * CHARGE[a]**(4 / 3) / E0 for a in MASS}


def shift(new_r):
    return 100 * (new_r / ratio - 1)


screen_shift = shift(positive_root(R * screen["Si"] / screen["Ni"], abcd))
ni_shift = shift(positive_root(R, factors(ni_scale=1.05)))
si_shift = shift(positive_root(R, factors(si_scale=1.05)))
bragg_shift = shift(positive_root(R, factors(exit_si_scale=1.02)))
common = positive_root(R, factors(ni_scale=1.05, si_scale=1.05))
assert abs(common / ratio - 1) < 1e-12
isotope_split = E0 * (kinematic(59.931) - kinematic(57.935))
approach = 2 * 14 * E2 / (E0 * MASS["Si"] / (MASS["Si"] + M_HE)) * 1e13
touching = 1.2 * (4**(1 / 3) + 28**(1 / 3))
DENSITY = 8e22  # atoms/cm3, rough value for a nickel monosilicide
lowest = edge_si - WIDTH * (SKIP + N_FIT)
thickness = float(ni_depth(lowest)) * 1e18 / DENSITY * 1e7
SOLID_ANGLE = 3e-3
ions = LEVEL_NI / (height_formula("Ni", ratio) * WIDTH * SOLID_ANGLE)
wrong = positive_root(LEVEL_NI / LEVEL_BELOW / sigma_ratio, abcd)

print(f"beam energy {E0:.0f} keV, angle {np.degrees(THETA):.0f} deg, "
      f"channel {WIDTH:.0f} keV")
print(f"masses (u): He {M_HE}, Ni {MASS['Ni']}, Si {MASS['Si']}")
print("stopping nodes (keV):", NODES)
for a in MASS:
    print(f"{a} stopping at nodes (1e-15 eV cm2):", NODE_EPS[a])
    print(f"{a}: K = {K[a]:.5f}, edge = {K[a] * E0:.1f} keV, "
          f"sigma = {rutherford(a, E0) * 1e24:.4f} barn/sr")
    print(f"  stopping at E0, Ni edge, Si edge (1e-15 eV cm2): "
          f"{eps(a, E0):.2f}, {eps(a, K['Ni'] * E0):.2f}, "
          f"{eps(a, K['Si'] * E0):.2f}")
print(f"cosine of exit angle = {NORMAL[1]:.5f}")
print(f"sigma_Ni/sigma_Si = {sigma_ratio:.4f}")
print(f"A, B, C, D (1e-15 eV cm2) = {A:.2f}, {B:.2f}, {C:.2f}, {D:.2f}")
print(f"levels (counts/channel): Ni edge {LEVEL_NI:.0f}, above Si edge "
      f"{LEVEL_ABOVE:.0f}, below Si edge {LEVEL_BELOW:.0f}")
print(f"silicon step = {H_SI:.0f} counts/channel")
print(f"height ratio = {LEVEL_NI / H_SI:.4f}, R = {R:.6f}")
for i in range(4):
    r_i = history[i]
    f_ni, f_si = (A * r_i + B) / (1 + r_i), (C * r_i + D) / (1 + r_i)
    print(f"pass {i}: r = {r_i:.7f}, F_Ni = {f_ni:.3f}, F_Si = {f_si:.3f} "
          f"(1e-15 eV cm2), F_Ni/F_Si = {f_ni / f_si:.6f}")
far = iterate(1000.0, R, abcd, 3)
print("from r = 1000:", ", ".join(f"{x:.6f}" for x in far[1:]))
print(f"quadratic root r = {positive_root(R, abcd):.7f}")
print(f"nickel atomic fraction = {100 * ratio / (1 + ratio):.2f} %")
print(f"log slope s = {slope:.5f}, largest possible = {slope_bound(abcd):.5f}")
print(f"line fit: {N_FIT} channels after skipping {SKIP}, "
      f"variance factor {variance_factor:.4f}")
print(f"errors (counts/channel): Ni {err_ni:.1f}, Si step {err_si:.1f}")
print(f"counting error of r = {100 * rel_error:.2f} % = "
      f"{ratio * rel_error:.4f}; random spectra {100 * random_error:.2f} %")
print(f"height formula, worst deviation = {100 * worst_height:.4f} %")
for true_r, found in blind.items():
    print(f"blind test: true r = {true_r:.1f}, found {found:.4f}, "
          f"bias {100 * (found / true_r - 1):.2f} %")
print(f"simulated Ni background at Si edge = {background:.0f} counts/channel")
print(f"screening shifts r by {screen_shift:.2f} %")
print(f"+5 % Ni stopping shifts r by {ni_shift:.2f} %")
print(f"+5 % Si stopping shifts r by {si_shift:.2f} %")
print(f"+2 % stopping at Si exit energy only shifts r by {bragg_shift:.2f} %")
print(f"Ni-58/Ni-60 edge splitting = {isotope_split:.1f} keV")
print(f"closest approach He-Si = {approach:.1f} fm, "
      f"touching distance = {touching:.1f} fm")
print(f"layer thickness needed = {thickness:.0f} nm at {DENSITY:.0e} atoms/cm3")
print(f"beam charge as He+ at {SOLID_ANGLE * 1e3:.0f} msr = "
      f"{ions * const.e * 1e6:.1f} uC")
print(f"r without background subtraction = {wrong:.4f}")
print("every check passed")
```

Running it gives:

```
beam energy 2000 keV, angle 170 deg, channel 5 keV
masses (u): He 4.0026, Ni 58.693, Si 28.085
stopping nodes (keV): [ 800. 1400. 2000.]
Ni stopping at nodes (1e-15 eV cm2): [92.0, 86.0, 75.0]
Ni: K = 0.76251, edge = 1525.0 keV, sigma = 1.0222 barn/sr
  stopping at E0, Ni edge, Si edge (1e-15 eV cm2): 75.00, 84.12, 89.30
Si stopping at nodes (1e-15 eV cm2): [70.0, 58.0, 49.0]
Si: K = 0.56573, edge = 1131.5 keV, sigma = 0.2477 barn/sr
  stopping at E0, Ni edge, Si edge (1e-15 eV cm2): 49.00, 55.88, 63.00
cosine of exit angle = 0.98481
sigma_Ni/sigma_Si = 4.1269
A, B, C, D (1e-15 eV cm2) = 142.61, 94.10, 133.11, 91.69
levels (counts/channel): Ni edge 20000, above Si edge 22500, below Si edge 27500
silicon step = 5000 counts/channel
height ratio = 4.0000, R = 0.969240
pass 0: r = 0.9692396, F_Ni = 117.976, F_Si = 112.078 (1e-15 eV cm2), F_Ni/F_Si = 1.052619
pass 1: r = 1.0202400, F_Ni = 118.597, F_Si = 112.609 (1e-15 eV cm2), F_Ni/F_Si = 1.053178
pass 2: r = 1.0207814, F_Ni = 118.604, F_Si = 112.615 (1e-15 eV cm2), F_Ni/F_Si = 1.053183
pass 3: r = 1.0207869, F_Ni = 118.604, F_Si = 112.615 (1e-15 eV cm2), F_Ni/F_Si = 1.053183
from r = 1000: 1.038352, 1.020966, 1.020789
quadratic root r = 1.0207870
nickel atomic fraction = 50.51 %
log slope s = 0.01029, largest possible = 0.01074
line fit: 30 channels after skipping 4, variance factor 0.1940
errors (counts/channel): Ni 62.3, Si step 98.5
counting error of r = 2.01 % = 0.0206; random spectra 2.02 %
height formula, worst deviation = 0.0008 %
blind test: true r = 0.5, found 0.5002, bias 0.03 %
blind test: true r = 1.0, found 1.0008, bias 0.08 %
blind test: true r = 2.0, found 2.0039, bias 0.20 %
simulated Ni background at Si edge = 22576 counts/channel
screening shifts r by 0.25 %
+5 % Ni stopping shifts r by 0.05 %
+5 % Si stopping shifts r by -0.05 %
+2 % stopping at Si exit energy only shifts r by -1.37 %
Ni-58/Ni-60 edge splitting = 14.0 keV
closest approach He-Si = 23.0 fm, touching distance = 5.5 fm
layer thickness needed = 556 nm at 8e+22 atoms/cm3
beam charge as He+ at 3 msr = 49.1 uC
r without background subtraction = 0.1825
every check passed
```
